# Optimum pH for ceria-silica bonding at the mean surface pKa: test program

```python
"""
Result under test: a bond that needs a deprotonated silanol (SiO-) and a
still-protonated ceria hydroxyl (CeOH) forms fastest at
    pH* = (pk_si + pk_ce) / 2
for ideal, independent sites and a rate constant that does not depend on pH.
Symbols:
  pk_si       pKa of SiOH -> SiO- + H+
  pk_ce       pKa of CeOH -> CeO- + H+
  pk_ce_acid  pKa of CeOH2+ -> CeOH + H+ (only in the amphoteric extension)
  f           probability that a pair of sites is in the state (SiO-, CeOH)
  q           10**(-(pk_ce - pk_si)/2)
  y           surface potential in units of RT/F
Fractions are computed by enumerating protonation microstates of a pair.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar

LN10 = np.log(10.0)


def pair_states(pH, pk_si, pk_ce, repulsion=0.0, pk_ce_acid=None):
    """Probabilities of (protons lost by silanol, protons lost by CeOH).
    The repulsion, in kT, acts when both sites are deprotonated."""
    ceria_energy = {0: 0.0, 1: LN10 * pk_ce}
    if pk_ce_acid is not None:
        ceria_energy[-1] = -LN10 * pk_ce_acid
    weights = {}
    for lost_si in (0, 1):
        for lost_ce, energy_ce in ceria_energy.items():
            energy = lost_si * LN10 * pk_si + energy_ce
            if lost_si == 1 and lost_ce == 1:
                energy += repulsion
            weights[lost_si, lost_ce] = np.exp(
                -energy + LN10 * pH * (lost_si + lost_ce))
    total = sum(weights.values())
    return {state: w / total for state, w in weights.items()}


def reactive(pH, pk_si, pk_ce, **options):
    return pair_states(pH, pk_si, pk_ce, **options)[1, 0]


def find_optimum(function, low=0.0, high=14.0):
    found = minimize_scalar(lambda pH: -np.log(function(pH)),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-10, "maxiter": 500})
    assert low + 0.01 < found.x < high - 0.01
    return found.x


def height_formula(pk_si, pk_ce):
    q = 10 ** (-(pk_ce - pk_si) / 2)
    return 1 / (1 + q) ** 2


def width_formula(pk_si, pk_ce):
    return 2 / LN10 * np.arccosh(2 + np.cosh(LN10 * (pk_ce - pk_si) / 2))


# Position, uniqueness, height, width and symmetry, in both pKa orders.
for pk_a, pk_b in [(7.0, 10.0), (10.0, 7.0), (6.3, 6.3), (4.6, 9.1)]:
    best = find_optimum(lambda pH: reactive(pH, pk_a, pk_b))
    mean = (pk_a + pk_b) / 2
    assert abs(best - mean) < 1e-5  # limited by rounding at a flat maximum
    top = reactive(best, pk_a, pk_b)
    assert abs(top / height_formula(pk_a, pk_b) - 1) < 1e-9
    grid = np.linspace(0.003, 13.997, 400)
    slopes = np.diff([np.log(reactive(p, pk_a, pk_b)) for p in grid])
    assert np.count_nonzero(np.diff(np.sign(slopes))) == 1
    left = brentq(lambda p: reactive(p, pk_a, pk_b) - top / 2, best - 7, best)
    right = brentq(lambda p: reactive(p, pk_a, pk_b) - top / 2, best, best + 7)
    assert abs(right - left - width_formula(pk_a, pk_b)) < 1e-8
    assert abs(left + right - 2 * mean) < 1e-8

# Rough typical parameters of an oxide polish with ceria.
pk_si, pk_ce, pk_ce_acid = 7.0, 10.0, 6.0
T0, T_hot = 298.15, 323.15
eps_water = 78.4
salt = 0.01               # mol/L
pair_distance = 0.5e-9    # m
H_si, H_ce = 20e3, 40e3   # J/mol, enthalpies of proton loss
best_ideal = find_optimum(lambda pH: reactive(pH, pk_si, pk_ce))

# The swapped proton assignment has the same pH dependence.
ratios = []
for pH in (3.0, 6.0, 8.5, 12.0):
    states = pair_states(pH, pk_si, pk_ce)
    ratios.append(states[1, 0] / states[0, 1])
assert np.allclose(ratios, 10 ** (pk_ce - pk_si), rtol=1e-9)

# Repulsion between the two deprotonated partners.
repulsion = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_water
                          * pair_distance * const.k * T0)
best_pair = find_optimum(
    lambda pH: reactive(pH, pk_si, pk_ce, repulsion=repulsion))
assert abs(best_pair - best_ideal - repulsion / (2 * LN10)) < 1e-5

# Unreactive CeOH2+; the tolerance covers the neglected term of size
# 0.43*[H+]/(K_si + K_ce_acid), about 0.001 here.
best_amph = find_optimum(
    lambda pH: reactive(pH, pk_si, pk_ce, pk_ce_acid=pk_ce_acid))
amph_formula = 0.5 * np.log10(1 + 10 ** (pk_ce_acid - pk_si))
assert abs(best_amph - best_ideal - amph_formula) < 0.002

# Two kinds of silanol: each contributes its own bell.
acid_share, pk_acid, pk_weak = 0.2, 4.5, 8.5
best_mixed = find_optimum(
    lambda pH: acid_share * reactive(pH, pk_acid, pk_ce)
    + (1 - acid_share) * reactive(pH, pk_weak, pk_ce))
assert (pk_acid + pk_ce) / 2 < best_mixed < (pk_weak + pk_ce) / 2


def pk_at_temperature(pk_reference, enthalpy, temperature):
    """From G = H - T*S with constant H and S."""
    free_energy = const.R * T0 * LN10 * pk_reference
    entropy = (enthalpy - free_energy) / T0
    return (enthalpy - temperature * entropy) / (const.R * temperature * LN10)


pk_si_hot = pk_at_temperature(pk_si, H_si, T_hot)
pk_ce_hot = pk_at_temperature(pk_ce, H_ce, T_hot)
best_hot = find_optimum(lambda pH: reactive(pH, pk_si_hot, pk_ce_hot))
hot_formula = (H_si + H_ce) / (2 * const.R * LN10) * (1 / T_hot - 1 / T0)
assert abs(best_hot - best_ideal - hot_formula) < 1e-5

# Grahame relation from the second-order Poisson-Boltzmann equation,
# with distance in Debye lengths: -dy/dx at the wall = 2*sinh(y0/2).
y_wall = 4.0
mesh = np.linspace(0, 12, 300)
profile = solve_bvp(lambda x, u: np.vstack((u[1], np.sinh(u[0]))),
                    lambda a, b: np.array([a[0] - y_wall, b[0]]),
                    mesh, np.vstack((y_wall * np.exp(-mesh),
                                     -y_wall * np.exp(-mesh))),
                    tol=1e-7, max_nodes=20000)
assert profile.success
assert abs(-profile.sol(0)[1] / (2 * np.sinh(y_wall / 2)) - 1) < 1e-4


def silica_fractions(local_pH):
    """Charge per site in e, and fraction of SiO-."""
    ionised = 1 / (1 + 10 ** (pk_si - local_pH))
    return -ionised, ionised


def ceria_fractions(local_pH):
    """Charge per site in e, and fraction of neutral CeOH."""
    plus = 10 ** (pk_ce_acid - local_pH)
    minus = 10 ** (local_pH - pk_ce)
    total = 1 + plus + minus
    return (plus - minus) / total, 1 / total


def charged_surface(pH, density, fractions):
    """Return y, charge per site and reactive fraction; density in nm^-2.
    Sodium hydroxide or a similar base adds to the ionic strength."""
    ions = (salt + 10 ** (pH - 14)) * 1000 * const.N_A
    prefactor = np.sqrt(8 * const.epsilon_0 * eps_water
                        * const.k * T0 * ions)

    def imbalance(y):
        site_charge = fractions(pH + y / LN10)[0]
        return prefactor * np.sinh(y / 2) - const.e * density * 1e18 * site_charge

    y = brentq(imbalance, -30, 30, xtol=1e-13, rtol=1e-13)
    return (y,) + fractions(pH + y / LN10)


def charged_rate(pH, density):
    return (charged_surface(pH, density, silica_fractions)[2]
            * charged_surface(pH, density, ceria_fractions)[2])


def local_slope(pH, density, fractions, step=1e-4):
    upper = charged_surface(pH + step, density, fractions)[0]
    lower = charged_surface(pH - step, density, fractions)[0]
    return 1 + (upper - lower) / (2 * step * LN10)


# With almost no sites the surface potential vanishes.
best_sparse = find_optimum(lambda pH: charged_rate(pH, 1e-6))
assert abs(best_sparse - best_amph) < 1e-3

charged_rows = []
for density in (0.05, 0.5, 5.0):
    best = find_optimum(lambda pH: charged_rate(pH, density))
    y_si, charge_si, ionised = charged_surface(best, density, silica_fractions)
    y_ce, charge_ce, neutral = charged_surface(best, density, ceria_fractions)
    slope_si = local_slope(best, density, silica_fractions)
    slope_ce = local_slope(best, density, ceria_fractions)
    # Tolerance: finite differences and the located optimum.
    assert abs((1 - ionised) * slope_si + charge_ce * slope_ce) < 1e-4
    apparent_si = pk_si - y_si / LN10
    apparent_ce = pk_ce - y_ce / LN10
    charged_rows.append((density, best, apparent_si, apparent_ce,
                         slope_si, slope_ce, y_si, y_ce))

print(f"silanol pKa: {pk_si:.1f}; ceria hydroxyl pKa: {pk_ce:.1f}")
print(f"CeOH2+ pKa: {pk_ce_acid:.1f}")
print(f"optimum pH, ideal model: {best_ideal:.3f}")
print(f"q: {10 ** (-(pk_ce - pk_si) / 2):.5f}")
print(f"reactive pair fraction at optimum: {reactive(best_ideal, pk_si, pk_ce):.4f}")
print(f"full width at half height: {width_formula(pk_si, pk_ce):.3f} pH units")
print(f"narrowest width (equal pKa): {width_formula(7, 7):.3f} pH units")
for pH in (5.0, 7.0, 7.5, 8.5, 9.5, 10.0, 12.0):
    relative = reactive(pH, pk_si, pk_ce) / reactive(best_ideal, pk_si, pk_ce)
    print(f"pH {pH:.1f}: rate / maximum rate = {relative:.4f}")
best_swapped = find_optimum(lambda pH: reactive(pH, pk_ce, pk_si))
print(f"pKa values exchanged: optimum pH {best_swapped:.3f}")
print(f"  reactive fraction there: {reactive(best_swapped, pk_ce, pk_si):.3e}")
print(f"(SiO-,CeOH)/(SiOH,CeO-) ratio at any pH: {ratios[0]:.1f}")
print(f"pair distance: {pair_distance * 1e9:.2f} nm; water permittivity: {eps_water:.1f}")
print(f"pair repulsion: {repulsion:.3f} kT")
print(f"  optimum shift: {best_pair - best_ideal:+.3f} pH units")
print(f"amphoteric ceria, optimum shift: {best_amph - best_ideal:+.4f} pH units")
print(f"  from the short formula: {amph_formula:+.4f} pH units")
print(f"two silanols: {acid_share:.0%} pKa {pk_acid:.1f}, rest pKa {pk_weak:.1f}")
print(f"  optimum pH: {best_mixed:.3f}")
print(f"proton-loss enthalpies: {H_si / 1e3:.0f} and {H_ce / 1e3:.0f} kJ/mol")
print(f"warming {T0:.2f} K to {T_hot:.2f} K: shift {best_hot - best_ideal:+.3f} pH units")
print(f"charged surfaces, salt {salt:.2f} mol/L, intrinsic pKa as above")
for row in charged_rows:
    density, best, app_si, app_ce, slope_si, slope_ce, y_si, y_ce = row
    millivolt = 1e3 * const.k * T0 / const.e
    print(f"site density {density:.2f} nm^-2: optimum pH {best:.2f}")
    print(f"  shift from ideal mean: {best - best_ideal:+.2f} pH units")
    print(f"  potentials: silica {y_si * millivolt:.0f} mV, ceria {y_ce * millivolt:.0f} mV")
    print(f"  apparent pKa: silica {app_si:.2f}, ceria {app_ce:.2f}")
    print(f"  mean of apparent pKa: {(app_si + app_ce) / 2:.2f}")
    print(f"  local pH slopes: silica {slope_si:.3f}, ceria {slope_ce:.3f}")
print("all tests passed")
```

Running it gives:

```
silanol pKa: 7.0; ceria hydroxyl pKa: 10.0
CeOH2+ pKa: 6.0
optimum pH, ideal model: 8.500
q: 0.03162
reactive pair fraction at optimum: 0.9396
full width at half height: 3.104 pH units
narrowest width (equal pKa): 1.531 pH units
pH 5.0: rate / maximum rate = 0.0105
pH 7.0: rate / maximum rate = 0.5316
pH 7.5: rate / maximum rate = 0.8060
pH 8.5: rate / maximum rate = 1.0000
pH 9.5: rate / maximum rate = 0.8060
pH 10.0: rate / maximum rate = 0.5316
pH 12.0: rate / maximum rate = 0.0105
pKa values exchanged: optimum pH 8.500
  reactive fraction there: 9.396e-04
(SiO-,CeOH)/(SiOH,CeO-) ratio at any pH: 1000.0
pair distance: 0.50 nm; water permittivity: 78.4
pair repulsion: 1.430 kT
  optimum shift: +0.310 pH units
amphoteric ceria, optimum shift: +0.0219 pH units
  from the short formula: +0.0207 pH units
two silanols: 20% pKa 4.5, rest pKa 8.5
  optimum pH: 9.182
proton-loss enthalpies: 20 and 40 kJ/mol
warming 298.15 K to 323.15 K: shift -0.407 pH units
charged surfaces, salt 0.01 mol/L, intrinsic pKa as above
site density 0.05 nm^-2: optimum pH 8.79
  shift from ideal mean: +0.29 pH units
  potentials: silica -31 mV, ceria -2 mV
  apparent pKa: silica 7.53, ceria 10.03
  mean of apparent pKa: 8.78
  local pH slopes: silica 0.947, ceria 0.932
site density 0.50 nm^-2: optimum pH 10.19
  shift from ideal mean: +1.69 pH units
  potentials: silica -129 mV, ceria -51 mV
  apparent pKa: silica 9.19, ceria 10.87
  mean of apparent pKa: 10.03
  local pH slopes: silica 0.862, ceria 0.446
site density 5.00 nm^-2: optimum pH 11.94
  shift from ideal mean: +3.44 pH units
  potentials: silica -232 mV, ceria -152 mV
  apparent pKa: silica 10.92, ceria 12.57
  mean of apparent pKa: 11.74
  local pH slopes: silica 1.252, ceria 0.561
all tests passed
```
